# Distance dependence of singlet and triplet exciton couplings and band widths: test program

```python
# Result under test (Hartree atomic units). Tamm-Dancoff BSE, closed-shell sites A, B at distance R:
#   A[ia,jb] = F_ab d_ij - F_ij d_ab + 2 s (ia|jb) - (ij|W|ab),  s = 1 singlet, s = 0 triplet.
# J = half splitting of the Frenkel pair. Singlet: J -> -2 mu^2/R^3 (Sigma), +mu^2/R^3 (Pi).
# Triplet: J = -F_hAhB <phiA|phiB> - (hA hB|phiA phiB) ~ power(R) exp(-(kh+ke) R),
# h = hole orbital, phi (or l) = electron orbital, kh = sqrt(-2 eps_h), ke = sqrt(-2(eps_h+omega_T)),
# S_h, S_e = site-site overlaps, te, th = electron, hole hops, Delta = E_CT - E_Frenkel.
# Example: Be...Be, CIS (HF energies, W = bare v), frozen 1s, even-tempered 14s8p basis.
import numpy as np, mpmath as mp
from scipy.linalg import eigh
from scipy.special import erf, zeta
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, fci, lib
lib.num_threads(1); scf.hf.MUTE_CHKFILE = True; mp.mp.dps = 30
meV = 1e3*pc['Hartree energy in eV'][0]; fs = 1e15*pc['atomic unit of time'][0]
angstrom = 1e10*pc['Bohr radius'][0]

def run_hf(atom, basis, dm0=None):
    mol = gto.M(atom=atom, basis=basis, unit='Bohr', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None
    mf._eri = mol.intor('int2e', aosym='s8'); mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-7
    mf.kernel(dm0); assert mf.converged
    return mol, mf
def pair_jk(eri, Co):
    n, nao = Co.shape[1], Co.shape[0]
    dms = np.array([np.outer(Co[:, i], Co[:, j]) for i in range(n) for j in range(n)])
    vj, vk = scf.hf.dot_eri_dm(eri, dms, hermi=0)
    return vj.reshape(n, n, nao, nao), vk.reshape(n, n, nao, nao)
def kernels(vj, vk, eo, ev, Cv):
    m = len(eo)*len(ev)
    proj = lambda v: np.einsum('ijmn,ma,nb->iajb', v, Cv, Cv, optimize=True).reshape(m, m)
    return np.diag((ev[None, :]-eo[:, None]).ravel()), proj(vk), proj(vj)   # gaps, (ia|jb), (ij|ab)
def lowdin(c):
    w, u = np.linalg.eigh(c.T@c); return c@u@np.diag(w**-0.5)@u.T

# spin adaptation against the many-electron Hamiltonian between singly excited determinants
mol, mf = run_hf('H 0 0 0; H 0 0 1.4; H 0.5 0 4.6; H 0.9 0 6.2', 'sto-3g')
C, e = mf.mo_coeff, mf.mo_energy
D, Kx, Kd = kernels(*pair_jk(mf._eri, C[:, :2]), e[:2], e[2:], C[:, 2:])
formula = np.sort(np.r_[np.linalg.eigvalsh(D+2*Kx-Kd), np.linalg.eigvalsh(D-Kd)])
eri_mo = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), C, C, C, C, optimize=True)
addr, Hdet = fci.direct_spin1.pspace(C.T@mf.get_hcore()@C, eri_mo, 4, (2, 2), np=1000)
strs = fci.cistring.make_strings(range(4), 2)
level = np.array([bin(int(strs[x//6]) >> 2).count('1')+bin(int(strs[x % 6]) >> 2).count('1') for x in addr])
one, ref = np.where(level == 1)[0], np.where(level == 0)[0][0]
dev = abs(np.linalg.eigvalsh(Hdet[np.ix_(one, one)])-Hdet[ref, ref]-formula).max()
assert len(one) == 8 and dev < 1e-6
print(f"H4 determinants vs spin-adapted matrices: max deviation {dev:.1e} Ha")

# dipole-dark case: two linear point-charge quadrupoles
qz = [(1, -1), (-2, 0), (1, 1)]; Rq = mp.mpf(200); Q2 = sum(q*z*z for q, z in qz)
rq = sum(q*p/(Rq+y-z) for q, z in qz for p, y in qz)/(6*Q2**2/Rq**5)
assert abs(rq-1) < 1e-3
print(f"quadrupole pair, R=200 bohr: sum/(6Q^2/R^5) = {float(rq):.5f}")

# Slater 1s model: Neumann expansion, Gaussian-transform quadrature, asymptotic law
mh, me = 0.8, 0.7
Spoly = lambda x: 1+x+x*x/3
def K_scaled(R):                       # K * exp((kh+ke) R)
    a, b = mp.mpf(mh)*R, mp.mpf(me)*R
    P2 = lambda x: (3*x*x-1)/2
    prim = lambda c, x: mp.exp(-c*(x-1))*(P2(x)/c+3*x/c**2+3/c**3)
    def f(u):
        x = 1+u; Q0 = mp.log((2+u)/u)/2
        mix = mp.exp(-a*u)*(prim(b, 1)-prim(b, x))+mp.exp(-b*u)*(prim(a, 1)-prim(a, x))
        return mix*(16*P2(x)*Q0/9+16*(P2(x)*Q0-3*x/2)/45)
    return float(mp.mpf(mh*me)**3*mp.mpf(R)**5/8*mp.quad(f, [0, 1/b, 5/b, 20/b, 70/b]))
def overlap_cloud(k, R, h=0.4):
    s = np.exp(np.arange(-7, 10.01, h))
    w = np.sqrt(k**3/np.pi)*h*k/(2*np.sqrt(np.pi*s))*np.exp(-k*k/(4*s))
    p = s[:, None]+s[None, :]
    q = np.outer(w, w)*np.exp(-np.outer(s, s)*R*R/p)*(np.pi/p)**1.5
    return p.ravel(), (s[None, :]*R/p).ravel(), q.ravel()
Rm = 6.0
(p1, z1, q1), (p2, z2, q2) = overlap_cloud(mh, Rm), overlap_cloud(me, Rm)
rt = np.sqrt(np.outer(p1, p2)/(p1[:, None]+p2[None, :]))
x = np.maximum(rt*abs(z1[:, None]-z2[None, :]), 1e-9)
K_gauss = q1@(rt*erf(x)/x)@q2; K_neu = K_scaled(Rm)*np.exp(-(mh+me)*Rm)
Sh6, Se6 = np.exp(-mh*Rm)*Spoly(mh*Rm), np.exp(-me*Rm)*Spoly(me*Rm)
assert abs(q1.sum()/Sh6-1) < 1e-6 and abs(q2.sum()/Se6-1) < 1e-6 and abs(K_gauss/K_neu-1) < 1e-6
print(f"model kh={mh}, ke={me} 1/bohr, R={Rm} bohr: S_h={Sh6:.5f} S_e={Se6:.5f}")
print(f"  K Neumann {K_neu:.6e} Ha, K Gaussian quadrature {K_gauss:.6e} Ha")
err = {}
for R in (50, 100, 200):
    exact = K_scaled(R)/(Spoly(mh*R)*Spoly(me*R))*5*R/6
    asym = np.euler_gamma+np.log(2*mh*me*R/(mh+me))-0.5
    err[R] = exact-asym; assert abs(err[R]) < 3/R
    print(f"  R={R} bohr: 5RK/(6 S_h S_e) = {exact:.4f}, asymptotic bracket {asym:.4f}")
assert 1.6 < err[100]/err[200] < 2.4

# Be atom
basis = {'Be': [[0, [0.012*2.2**k, 1.0]] for k in range(14)]+[[1, [0.012*2.2**k, 1.0]] for k in range(8)]}
def orbitals(mol, F, S, natom):
    m = [lab[3] for lab in mol.ao_labels(fmt=None)]; out = {}
    for key, keep in (('Sigma', ('', 'z')), ('Pi', ('x',))):
        idx = [i for i, t in enumerate(m) if t in keep]
        w, c = eigh(F[np.ix_(idx, idx)], S[np.ix_(idx, idx)])
        full = np.zeros((len(m), len(idx))); full[idx] = c; out[key] = (w, full)
    w, c = out['Sigma']; out['Sigma'] = (w[2*natom:], c[:, 2*natom:])
    return w[natom:2*natom], c[:, natom:2*natom], out, np.array([1. if t == '' else -1. for t in m])
atom, mfa = run_hf('Be 0 0 0', basis); dma = mfa.make_rdm1(); na = atom.nao
eo, Co, virt, sign = orbitals(atom, mfa.get_fock(dm=dma), atom.intor('int1e_ovlp'), 1)
vj, vk = pair_jk(mfa._eri, Co); h_at = Co[:, 0]; l_at = {}
for key, (ev, Cv) in virt.items():
    D, Kx, Kd = kernels(vj, vk, eo, ev, Cv)
    wT, xT = np.linalg.eigh(D-Kd); wS, xS = np.linalg.eigh(D+2*Kx-Kd); l_at[key] = Cv@xT[:, 0]
mu = abs(np.sqrt(2)*h_at@atom.intor('int1e_r')[0]@(Cv@xS[:, 0]))
kh, ke = np.sqrt(-2*eo[0]), np.sqrt(-2*(eo[0]+wT[0])); gam = kh+ke
print(f"Be: E_HF={mfa.e_tot:.4f} Ha, eps_2s={eo[0]:.4f} Ha")
print(f"  omega_S={wS[0]:.4f} Ha, omega_T={wT[0]:.4f} Ha, mu={mu:.4f} e*bohr, mu^2={mu*mu:.4f}")
print(f"  kh={kh:.4f}, ke={ke:.4f}, kh+ke={gam:.4f} 1/bohr")
ao = atom.eval_gto('GTOval_sph', np.array([[0, 0, 7.], [0, 0, 11.]]))
for name, c, k in (('hole 2s', h_at, kh), ('triplet electron 2p', l_at['Sigma'], ke)):
    v = ao@c; got = np.log(abs(v[1]/v[0]))/4; law = -k+(1/k-1)*np.log(11/7)/4
    assert abs(got-law) < 0.06          # 1/r^2 terms of the slope and finite basis
    print(f"  tail slope 7-11 bohr, {name}: {got:.3f}, law {law:.3f} 1/bohr")

# Be...Be
P = np.zeros((2*na, 2*na)); P[:na, na:] = P[na:, :na] = np.diag(sign)      # inversion
both = lambda c: np.block([[c[:, None], 0*c[:, None]], [0*c[:, None], c[:, None]]])
res = {}
for R in (10, 12, 14, 16, 24, 32):
    mol, mf = run_hf(f'Be 0 0 {-R/2}; Be 0 0 {R/2}', basis, np.kron(np.eye(2), dma))
    S = mol.intor('int1e_ovlp'); dm = mf.make_rdm1(); dm = (dm+P@dm@P)/2
    eo2, Co2, virt2, _ = orbitals(mol, mf.get_fock(dm=dm), S, 2)
    vj, vk = pair_jk(mf._eri, Co2)
    for key, (ev, Cv) in virt2.items():
        D, Kx, Kd = kernels(vj, vk, eo2, ev, Cv); nv = len(ev)
        par = np.kron(Co2.T@S@P@Co2, Cv.T@S@P@Cv); w, V = np.linalg.eigh((par+par.T)/2)
        assert abs(abs(w)-1).max() < 1e-6
        low = lambda A, U: np.linalg.eigvalsh(U.T@A@U)[0]
        half = lambda A: (low(A, V[:, w < 0])-low(A, V[:, w > 0]))/2
        r = res[R, key] = dict(JS=half(D+2*Kx-Kd), JT=half(D-Kd),
                               dip=(-2 if key == 'Sigma' else 1)*mu*mu/R**3)
        if R > 16: continue
        r['Sh'] = h_at@S[:na, na:]@h_at; r['Se'] = l_at[key]@S[:na, na:]@l_at[key]
        c = lowdin(Co2.T@S@both(h_at)); d = lowdin(Cv.T@S@both(l_at[key]))
        loc = lambda A: np.einsum('iP,iajb,jQ->PaQb', c, A.reshape(2, nv, 2, nv), c)
        H = loc(D-Kd); phi = []
        for s_ in (0, 1):
            u = np.linalg.eigh(H[s_, :, s_, :])[1][:, 0]; phi.append(u*np.sign(u@d[:, s_]))
        r['F'] = c[:, 0]@(eo2*c[:, 1]); r['O'] = phi[0]@phi[1]; r['K'] = phi[0]@loc(Kd)[0, :, 1, :]@phi[1]
        r['J1'] = -r['F']*r['O']-r['K']
        assert abs(r['J1']/r['JT']-1) < 0.02          # third order in the hole hop
        H4 = np.einsum('aL,PaQb,bM->PLQM', d, H, d).reshape(4, 4)   # order AA, AB, BA, BB
        r.update(te=H4[0, 1], th=H4[0, 2], dl=H4[1, 1]-H4[0, 0], Jdir=H4[0, 3])
        r['Jct'] = -2*r['te']*r['th']/r['dl']; w4, u4 = np.linalg.eigh(H4)
        r['J4'] = (w4[0]-w4[1])/2*np.sign(u4[0, 0]*u4[3, 0])
        assert abs(r['J4']-r['Jdir']-r['Jct']) < 3*(r['te']**2+r['th']**2)/r['dl']**2*abs(r['Jct'])+1e-11
        if key == 'Sigma':              # static RPA screening by the valence sigma excitations
            hl, pl = Co2@c, Cv@np.array(phi).T
            Jh = np.einsum('i,j,ijmn->mn', c[:, 0], c[:, 1], vj)
            Je = scf.hf.dot_eri_dm(mf._eri, np.outer(pl[:, 0], pl[:, 1]), hermi=0)[0]
            xh, xe = (Co2.T@Jh@Cv).ravel(), (Co2.T@Je@Cv).ravel(); G = 4*np.linalg.inv(D+4*Kx)
            vhh, vee = hl[:, 0]@Jh@hl[:, 1], pl[:, 0]@Je@pl[:, 1]
            r['KW'] = r['K']-xh@G@xe; r['bound'] = np.sqrt(vhh*vee)
            assert 0 < vhh-xh@G@xh < vhh and 0 < vee-xe@G@xe < vee
            assert abs(r['KW']) < r['bound'] and abs(r['K']) < r['bound']
for key in ('Sigma', 'Pi'):
    print(f"{key}: R/bohr, J_S/Ha, dipole law/Ha, J_T/Ha, first-order J_T/Ha, J_T/(S_h S_e)/Ha")
    for R in (10, 12, 14, 16):
        r = res[R, key]; r['ratio'] = r['JT']/(r['Sh']*r['Se'])
        print(f"  {R} {r['JS']:.4e} {r['dip']:.4e} {r['JT']:.4e} {r['J1']:.4e} {r['ratio']:.4f}")
    for R, tol in ((24, 5e-3), (32, 1e-3)):
        r = res[R, key]; assert abs(r['JS']/r['dip']-1) < tol and abs(r['JT']/r['JS']) < 1e-4
        print(f"  {R} {r['JS']:.4e} {r['dip']:.4e} |J_T/J_S|={abs(r['JT']/r['JS']):.0e}")
    slopes = [np.log(abs(res[R+2, key]['JT']/res[R, key]['JT']))/2 for R in (10, 12, 14)]
    for R, sl in zip((11, 13, 15), slopes): assert -2 < R*(sl+gam) < 6.5   # exponent kh+ke times a power
    print("  d ln|J_T|/dR at 11,13,15 bohr: "+" ".join(f"{s_:.3f}" for s_ in slopes)+" 1/bohr")
    fall = abs(res[10, key]['JT']/res[16, key]['JT']); drift = res[10, key]['ratio']/res[16, key]['ratio']
    assert fall > 300 and drift > 0 and abs(np.log(drift)/np.log(1.6)) < 4
    print(f"  10->16 bohr: J_T falls by {fall:.0f}, J_T/(S_h S_e) by {drift:.2f}, R^-3 by {1.6**3:.2f}")
assert res[16, 'Sigma']['bound'] < res[10, 'Sigma']['bound']/100
print("Sigma Schwarz bound at 10,12,14,16 bohr: "+" ".join(f"{res[R,'Sigma']['bound']:.2e}" for R in (10, 12, 14, 16))+" Ha")

a = 12; r = res[a, 'Sigma']
print(f"worked example Sigma, R={a} bohr = {a*angstrom:.3f} angstrom")
print(f"  S_h={r['Sh']:.4e}, S_e={r['Se']:.4e}, F_hAhB={r['F']:.4e} Ha, <phiA|phiB>={r['O']:.4e}")
print(f"  -F<phiA|phiB>={-r['F']*r['O']:.4e} Ha, (hAhB|phiAphiB)={r['K']:.4e} Ha, RPA-screened {r['KW']:.4e} Ha")
print(f"  four-state: te={r['te']:.4e}, th={r['th']:.4e}, Delta={r['dl']:.4f} Ha")
print(f"  direct {r['Jdir']:.4e}, CT {r['Jct']:.4e}, sum {r['Jdir']+r['Jct']:.4e}, 4x4 exact {r['J4']:.4e} Ha")
print(f"  J_S={r['JS']*meV:.2f} meV, J_T={r['JT']*meV:.4f} meV, |J_S/J_T|={abs(r['JS']/r['JT']):.0f}")
n = np.arange(800); dist = abs(n[:, None]-n[None, :]).astype(float)
chain = np.linalg.eigvalsh(np.where(dist > 0, r['dip']/np.maximum(dist, 1)**3, 0.))
wS_chain, wT_chain = 3.5*zeta(3)*abs(r['dip']), 4*abs(r['JT'])
assert abs(np.ptp(chain)/wS_chain-1) < 1e-3
assert abs(np.ptp(np.linalg.eigvalsh(r['JT']*(dist == 1)))/wT_chain-1) < 1e-3
print(f"  3.5 zeta(3) = {3.5*zeta(3):.4f}; 800-site dipole chain width {np.ptp(chain):.4e} Ha")
print(f"  singlet width {wS_chain:.4e} Ha = {wS_chain*meV:.1f} meV")
print(f"  triplet width {wT_chain:.4e} Ha = {wT_chain*meV:.3f} meV, ratio {wS_chain/wT_chain:.0f}")
for name, J in (('singlet', r['JS']), ('triplet', r['JT'])):
    print(f"  pair transfer time {name}: {np.pi/(2*abs(J)):.1f} a.u. = {np.pi/(2*abs(J))*fs:.1f} fs")
print("all tests passed")
```

Printed output:

```
H4 determinants vs spin-adapted matrices: max deviation 2.1e-09 Ha
quadrupole pair, R=200 bohr: sum/(6Q^2/R^5) = 1.00013
model kh=0.8, ke=0.7 1/bohr, R=6.0 bohr: S_h=0.11094 S_e=0.16615
  K Neumann 5.739876e-03 Ha, K Gaussian quadrature 5.739876e-03 Ha
  R=50 bohr: 5RK/(6 S_h S_e) = 3.6798, asymptotic bracket 3.6971
  R=100 bohr: 5RK/(6 S_h S_e) = 4.3809, asymptotic bracket 4.3902
  R=200 bohr: 5RK/(6 S_h S_e) = 5.0785, asymptotic bracket 5.0834
Be: E_HF=-14.5677 Ha, eps_2s=-0.3092 Ha
  omega_S=0.1863 Ha, omega_T=0.0628 Ha, mu=2.2591 e*bohr, mu^2=5.1034
  kh=0.7864, ke=0.7020, kh+ke=1.4884 1/bohr
  tail slope 7-11 bohr, hole 2s: -0.751, law -0.756 1/bohr
  tail slope 7-11 bohr, triplet electron 2p: -0.654, law -0.654 1/bohr
Sigma: R/bohr, J_S/Ha, dipole law/Ha, J_T/Ha, first-order J_T/Ha, J_T/(S_h S_e)/Ha
  10 -1.0157e-02 -1.0207e-02 -3.4869e-04 -3.4897e-04 0.1387
  12 -5.9074e-03 -5.9067e-03 -3.3809e-05 -3.3812e-05 0.1011
  14 -3.7206e-03 -3.7197e-03 -2.8952e-06 -2.8952e-06 0.0750
  16 -2.4920e-03 -2.4919e-03 -2.2341e-07 -2.2341e-07 0.0575
  24 -7.3833e-04 -7.3834e-04 |J_T/J_S|=1e-08
  32 -3.1149e-04 -3.1149e-04 |J_T/J_S|=2e-10
  d ln|J_T|/dR at 11,13,15 bohr: -1.167 -1.229 -1.281 1/bohr
  10->16 bohr: J_T falls by 1561, J_T/(S_h S_e) by 2.41, R^-3 by 4.10
Pi: R/bohr, J_S/Ha, dipole law/Ha, J_T/Ha, first-order J_T/Ha, J_T/(S_h S_e)/Ha
  10 5.5177e-03 5.1034e-03 6.5508e-05 6.5588e-05 0.1183
  12 3.0070e-03 2.9534e-03 5.2461e-06 5.2467e-06 0.0937
  14 1.8664e-03 1.8599e-03 3.9097e-07 3.9098e-07 0.0772
  16 1.2467e-03 1.2460e-03 2.7754e-08 2.7754e-08 0.0695
  24 3.6917e-04 3.6917e-04 |J_T/J_S|=3e-09
  32 1.5574e-04 1.5574e-04 |J_T/J_S|=6e-12
  d ln|J_T|/dR at 11,13,15 bohr: -1.262 -1.298 -1.323 1/bohr
  10->16 bohr: J_T falls by 2360, J_T/(S_h S_e) by 1.70, R^-3 by 4.10
Sigma Schwarz bound at 10,12,14,16 bohr: 5.06e-04 6.11e-05 6.60e-06 6.54e-07 Ha
worked example Sigma, R=12 bohr = 6.350 angstrom
  S_h=9.0010e-03, S_e=-3.7146e-02, F_hAhB=-9.7077e-04 Ha, <phiA|phiB>=-4.5962e-02
  -F<phiA|phiB>=-4.4619e-05 Ha, (hAhB|phiAphiB)=-1.0807e-05 Ha, RPA-screened -1.1459e-05 Ha
  four-state: te=5.6271e-03, th=1.1897e-03, Delta=0.2440 Ha
  direct 2.0992e-05, CT -5.4876e-05, sum -3.3883e-05, 4x4 exact -3.3822e-05 Ha
  J_S=-160.75 meV, J_T=-0.9200 meV, |J_S/J_T|=175
  3.5 zeta(3) = 4.2072; 800-site dipole chain width 2.4850e-02 Ha
  singlet width 2.4851e-02 Ha = 676.2 meV
  triplet width 1.3524e-04 Ha = 3.680 meV, ratio 184
  pair transfer time singlet: 265.9 a.u. = 6.4 fs
  pair transfer time triplet: 46460.9 a.u. = 1123.8 fs
all tests passed
```
